# Why a grating's planar specular reflectance hides the sign of lean: test program

```python
"""
Result under test: for a lossy, reciprocal grating of optically isotropic
materials (invariant along y, periodic along x) the specular Jones matrix r
obeys r(-k) = r(k)^T, and the mirrored profile has r_mirrored(k) = r(k)^T.  In
the planar mount r is then diagonal, so the specular response cannot tell a
profile from its mirror image: for an otherwise symmetric line, a left lean
from an equal right lean.

Symbols: k = tangential wavevector, theta = incidence angle, phi = azimuth of
the plane of incidence from the x axis (phi = 0: planar mount), z points into
the wafer, time factor exp(-i w t).  r[out, in] with index 0 = s, 1 = p.
A slab is (left edge, right edge, thickness) in nm; slabs run top to bottom.
Lean = displacement of the line top relative to its bottom, in nm.
"""
import numpy as np
from scipy import constants as const

PHOTON_EV = 3.0
WAVELENGTH = const.h * const.c / (PHOTON_EV * const.e) * 1e9
K0 = 2 * np.pi / WAVELENGTH
PITCH, WIDTH, HEIGHT, LEAN, THETA = 300.0, 150.0, 240.0, 20.0, 65.0
N_RESIST, N_SILICON = 1.65 + 0.02j, 5.2 + 0.3j      # rough typical values
EPS_RESIST, EPS_SILICON = N_RESIST**2, N_SILICON**2
ORDERS = 8


def leaning_line(lean, count=8, foot=0.0):
    slabs = []
    for j in range(count):
        centre = lean * (0.5 - (j + 0.5) / count)
        extra = foot if j == count - 1 else 0.0
        slabs.append((centre - WIDTH / 2, centre + WIDTH / 2 + extra,
                      HEIGHT / count))
    return slabs


def mirror(slabs):
    return [(-right, -left, d) for left, right, d in slabs]


def uniform_admittance(kx, ky, eps):
    """Matrix giving tangential H from tangential E for downgoing waves."""
    q = np.sqrt(eps - kx**2 - ky**2 + 0j)
    matrix = np.block([[np.diag(-kx * ky), np.diag(kx**2 - eps)],
                       [np.diag(eps - ky**2 + 0 * kx), np.diag(kx * ky)]])
    return matrix / np.concatenate([q, q])[None, :]


def power_flow(e, h):
    n = len(e) // 2
    return np.real(e[:n] * h[n:].conj() - e[n:] * h[:n].conj())


def grating(slabs, theta=THETA, phi=0.0, M=ORDERS,
            eps_line=EPS_RESIST, eps_sub=EPS_SILICON):
    """Fourier modal solution: Jones matrix, order efficiencies, wafer power."""
    m = np.arange(-M, M + 1)
    n = len(m)
    sine, c = np.sin(np.radians(theta)), np.cos(np.radians(theta))
    kx0 = sine * np.cos(np.radians(phi))
    ky = sine * np.sin(np.radians(phi))
    kx = kx0 + m * WAVELENGTH / PITCH
    K, one, full = np.diag(kx), np.eye(n), np.eye(2 * n)
    diff = m[:, None] - m[None, :]
    y_air = uniform_admittance(kx, ky, 1.0)
    y_sub = uniform_admittance(kx, ky, eps_sub)
    Y, through = y_sub, full.astype(complex)
    for left, right, d in reversed(slabs):
        w = right - left
        shape = (w / PITCH * np.sinc(diff * w / PITCH)
                 * np.exp(-1j * np.pi * diff * (left + right) / PITCH))
        E = one + (eps_line - 1) * shape
        A = np.linalg.inv(one + (1 / eps_line - 1) * shape)
        Z = np.linalg.inv(E)
        P = np.block([[ky * K @ Z, one - K @ Z @ K],
                      [ky**2 * Z - one, -ky * Z @ K]])
        Q = np.block([[-ky * K, K @ K - E], [A - ky**2 * one, ky * K]])
        q2, W = np.linalg.eig(P @ Q)
        q = np.sqrt(q2 + 0j)
        q = np.where(q.imag < 0, -q, q)
        V = Q @ W / q[None, :]
        X = np.exp(1j * q * K0 * d)
        G = np.linalg.solve(V, Y @ W)
        R = np.linalg.solve(full + G, full - G)
        XRX = X[:, None] * R * X[None, :]
        top_inverse = np.linalg.inv(W @ (full + XRX))
        Y = V @ (full - XRX) @ top_inverse
        through = through @ (W @ ((full + R) * X[None, :])) @ top_inverse
    t_hat = np.array([kx0, ky]) / abs(sine)
    s_hat = np.array([-t_hat[1], t_hat[0]])
    incident = np.zeros((2 * n, 2), complex)
    incident[[M, n + M], 0] = s_hat
    incident[[M, n + M], 1] = c * t_hat
    out = np.linalg.solve(y_air + Y, (y_air - Y) @ incident)
    specular = out[[M, n + M], :]
    jones = np.array([s_hat @ specular, t_hat @ specular / c])
    efficiency = power_flow(out, y_air @ out) / c
    e_sub = through @ (incident + out)
    wafer = power_flow(e_sub, y_sub @ e_sub).sum(axis=0) / c
    return jones, efficiency, wafer


def finite_difference(eps_map, sine, hz):
    """Independent real-space s-polarized solver: order amplitudes, E(z, x)."""
    N = eps_map.shape[1]
    hx, mid = PITCH / N, N // 2
    x = (np.arange(N) + 0.5) * hx - PITCH / 2
    k = K0 * sine + 2 * np.pi / PITCH * (np.arange(N) - mid)
    F = np.exp(1j * np.outer(x, k))
    lam = 4 * np.sin(k * hx / 2)**2 / hx**2

    def step(eps):
        b = np.arccos(1 - hz**2 * (K0**2 * eps - lam) / 2 + 0j)
        return np.exp(1j * np.where(b.imag < -1e-12, -b, b))

    def operator(values):
        return (F * values) @ F.conj().T / N

    laplacian = operator(-lam)
    T, transfers = operator(step(EPS_SILICON)), []
    for row in eps_map[::-1]:
        transfers.append(T)
        B = -(T + hz**2 * laplacian + np.diag(hz**2 * K0**2 * row - 2))
        T = np.linalg.inv(B)
    rho = step(1.0)
    source = (1 / rho[mid] - rho[mid]) * F[:, mid]
    field = [np.linalg.solve(B - operator(rho), source)]
    for T in transfers[::-1][:-1]:
        field.append(T @ field[-1])
    amplitude = F.conj().T @ field[0] / N
    amplitude[mid] -= 1
    return amplitude, np.array(field)


def pixel_map(slabs, N, hz):
    hx = PITCH / N
    x = (np.arange(N) + 0.5) * hx - PITCH / 2
    rows = []
    for left, right, d in slabs:
        overlap = np.minimum(right, x + hx / 2) - np.maximum(left, x - hx / 2)
        row = 1 + (EPS_RESIST - 1) * np.clip(overlap / hx, 0, 1)
        rows += [row] * int(round(d / hz))
    return np.array(rows)


sin_in = np.sin(np.radians(THETA))
cos_in = np.cos(np.radians(THETA))
sin_m1 = sin_in - WAVELENGTH / PITCH
cos_m1 = np.sqrt(1 - sin_m1**2)

# ---- solver checks: flat film, bare wafer, energy balance ------------------
q_film = np.sqrt(EPS_RESIST - sin_in**2)
q_sub = np.sqrt(EPS_SILICON - sin_in**2)
film_phase = np.exp(2j * q_film * K0 * HEIGHT)
flat = grating([(-PITCH / 2, PITCH / 2, HEIGHT)])[0]
bare = grating([], phi=40.0)[0]
for pol, y in enumerate([(cos_in, q_film, q_sub),
                         (1 / cos_in, EPS_RESIST / q_film,
                          EPS_SILICON / q_sub)]):
    r01 = (y[0] - y[1]) / (y[0] + y[1])
    r12 = (y[1] - y[2]) / (y[1] + y[2])
    airy = (r01 + r12 * film_phase) / (1 + r01 * r12 * film_phase)
    assert abs(flat[pol, pol] - airy) < 1e-8
    assert abs(bare[pol, pol] - (y[0] - y[2]) / (y[0] + y[2])) < 1e-10
_, eff, wafer = grating(leaning_line(LEAN), phi=35.0, eps_line=2.7, eps_sub=16.0)
energy_error = np.max(np.abs(eff.sum(axis=0) + wafer - 1))
assert energy_error < 1e-8

# ---- reciprocity and mirror rule on irregular absorbing profiles -----------
rng = np.random.default_rng(7)
worst_recip = worst_mirror = worst_planar = 0.0
for trial in range(4):
    odd_shape = [(rng.uniform(-130, -30), rng.uniform(10, 130),
                  rng.uniform(20, 50)) for _ in range(5)]
    for phi in (0.0, 40.0):
        angle = rng.uniform(15, 75)
        r_plus = grating(odd_shape, angle, phi)[0]
        r_minus = grating(odd_shape, -angle, phi)[0]
        r_mirror = grating(mirror(odd_shape), angle, phi)[0]
        worst_recip = max(worst_recip, np.max(abs(r_minus - r_plus.T)))
        worst_mirror = max(worst_mirror, np.max(abs(r_mirror - r_plus.T)))
        if phi == 0.0:
            worst_planar = max(worst_planar, np.max(abs(r_minus - r_plus)),
                               abs(r_plus[0, 1]), abs(r_plus[1, 0]))
assert max(worst_recip, worst_mirror, worst_planar) < 1e-8

# ---- random pixel map in the real-space solver, and first-order formula ----
N_PIX, HZ = 60, 4.0
pixels = (1 + 3 * rng.random((30, N_PIX)) + 0.5j * rng.random((30, N_PIX)))
change = rng.random((30, N_PIX)) + 0j
amp_plus, field_plus = finite_difference(pixels, sin_in, HZ)
amp_minus, field_minus = finite_difference(pixels, -sin_in, HZ)
pixel_gap = abs(amp_plus[N_PIX // 2] - amp_minus[N_PIX // 2])
assert pixel_gap < 1e-8
field_m1 = finite_difference(pixels, -sin_m1, HZ)[1]
SMALL = 1e-3
direct = (finite_difference(pixels + SMALL * change, sin_in, HZ)[0]
          - finite_difference(pixels - SMALL * change, sin_in, HZ)[0]) / (2 * SMALL)
kernel_errors = []
for order, partner, cosine in ((0, field_minus, cos_in), (-1, field_m1, cos_m1)):
    integral = np.sum(change * field_plus * partner) * HZ * PITCH / N_PIX
    formula = 1j * K0 / (2 * cosine * PITCH) * integral
    target = direct[N_PIX // 2 + order]
    kernel_errors.append(abs(formula / target - 1))
assert max(kernel_errors) < 1e-2     # grid dispersion of the wavevector

upright = pixel_map(leaning_line(0.0), N_PIX, 5.0)
f_plus = finite_difference(upright, sin_in, 5.0)[1]
weights = [f_plus * finite_difference(upright, s, 5.0)[1]
           for s in (-sin_in, -sin_m1)]
unevenness = [np.max(abs(w - w[:, ::-1])) / np.max(abs(w)) for w in weights]
assert unevenness[0] < 1e-8 and unevenness[1] > 0.01

# ---- worked example ---------------------------------------------------------
right, left = leaning_line(LEAN), leaning_line(-LEAN)
r_R, eff_R, wafer_R = grating(right)
r_L, eff_L, wafer_L = grating(left)
r_0, eff_0, _ = grating(leaning_line(0.0))
assert np.max(abs(r_R - r_L)) < 1e-8
assert np.max(abs(eff_R[ORDERS - 1] - eff_L[ORDERS - 1])) > 1e-4
assert np.max(abs(wafer_R - wafer_L)) > 1e-4

fd_amp = finite_difference(pixel_map(right, 100, 1.5), sin_in, 1.5)[0]
fd_spec = abs(fd_amp[50])**2
fd_m1 = abs(fd_amp[49])**2 * cos_m1 / cos_in
assert abs(fd_spec - eff_R[ORDERS, 0]) < 0.01
assert abs(fd_m1 - eff_R[ORDERS - 1, 0]) < 0.01

change_1 = grating(leaning_line(1.0))[1][ORDERS] - eff_0[ORDERS]
change_2 = grating(leaning_line(2.0))[1][ORDERS] - eff_0[ORDERS]
even_ratio = change_2 / change_1
assert np.max(abs(even_ratio - 4)) < 0.2
index_shift = (grating(leaning_line(0.0), eps_line=(N_RESIST + 0.01)**2)[1][ORDERS]
               - eff_0[ORDERS])

FOOT = 30.0
foot_R = grating(leaning_line(LEAN, foot=FOOT))[1][ORDERS]
foot_L = grating(leaning_line(-LEAN, foot=FOOT))[1][ORDERS]
foot_M = grating(mirror(leaning_line(LEAN, foot=FOOT)))[1][ORDERS]
assert np.max(abs(foot_R - foot_L)) > 1e-5
assert np.max(abs(foot_R - foot_M)) < 1e-8

# ---- plane of incidence along the lines: the odd signal ---------------------
along_R, along_L = grating(right, phi=90.0)[0], grating(left, phi=90.0)[0]
along_0 = grating(leaning_line(0.0), phi=90.0)[0]
assert abs(along_0[1, 0]) < 1e-8 and abs(along_R[1, 0]) > 1e-4
assert abs(along_R[1, 0] + along_L[1, 0]) < 1e-8
linear_ratio = (grating(leaning_line(2.0), phi=90.0)[0][1, 0]
                / grating(leaning_line(1.0), phi=90.0)[0][1, 0])
assert abs(linear_ratio - 2) < 0.05
ANALYZER = 10.0
ca, sa = np.cos(np.radians(ANALYZER)), np.sin(np.radians(ANALYZER))
seen_R, seen_L = [abs(r[1, 0] * ca + r[0, 0] * sa)**2 for r in (along_R, along_L)]
assert abs(seen_R - seen_L) > 1e-5


# ---- effects outside the ideal model ---------------------------------------
def azimuth_signal(phi):
    e_r = grating(right, phi=phi)[1][ORDERS]
    e_l = grating(left, phi=phi)[1][ORDERS]
    assert abs(e_r.sum() - e_l.sum()) < 1e-8     # unpolarized light stays blind
    return e_r[0] - e_l[0]


APERTURE = 0.1
phi_edge = np.degrees(np.arcsin(APERTURE / sin_in))
az_half, az_one, az_edge = [azimuth_signal(p) for p in (0.5, 1.0, phi_edge)]
assert abs(az_one / az_half - 4) < 0.2
STAGE = 0.05
false_signal = (grating(right, THETA + STAGE)[1][ORDERS]
                - grating(right, -(THETA - STAGE))[1][ORDERS])
TARGET = 50000.0
spread = np.degrees(WAVELENGTH / (TARGET * cos_in))
separation = THETA - np.degrees(np.arcsin(sin_m1))
stair = np.max(abs(grating(leaning_line(LEAN, 16))[1][ORDERS] - eff_R[ORDERS]))
trunc = np.max(abs(grating(right, M=13)[1][13] - eff_R[ORDERS]))
assert stair < 5e-3 and trunc < 5e-3


def magnetized_surface(sine, g):
    """r_p of flat silicon with eps_xz = i g, eps_zx = -i g."""
    det = EPS_SILICON**2 - g**2
    kz = np.sqrt(det / EPS_SILICON - sine**2)
    z_surface = (EPS_SILICON * kz + 1j * g * sine) / det
    return (z_surface - cos_in) / (z_surface + cos_in)


assert abs(magnetized_surface(sin_in, 0.0) - bare[1, 1]) < 1e-10
gyro_p, gyro_m = magnetized_surface(sin_in, 0.1), magnetized_surface(-sin_in, 0.1)
assert abs(gyro_p - gyro_m) > 1e-4
assert abs(abs(gyro_p)**2 - abs(gyro_m)**2) > 1e-6
EARTH_TESLA, RESONANCE_EV = 5e-5, 3.4               # rough values
cyclotron_ev = const.hbar * EARTH_TESLA / const.m_e
g_earth = abs((EPS_SILICON - 1) * cyclotron_ev * PHOTON_EV
              / (RESONANCE_EV**2 - PHOTON_EV**2))
earth_gap = abs(gyro_p - gyro_m) * g_earth / 0.1

# ---- printed numbers ---------------------------------------------------------
print(f"photon energy {PHOTON_EV:.1f} eV, wavelength {WAVELENGTH:.1f} nm")
print(f"pitch {PITCH:.0f}, width {WIDTH:.0f}, height {HEIGHT:.0f}, lean {LEAN:.0f} nm")
print(f"lean angle {np.degrees(np.arctan(LEAN / HEIGHT)):.2f} deg, "
      f"incidence {THETA:.0f} deg")
print(f"rough index: resist {N_RESIST:.2f}, silicon {N_SILICON:.1f}")
print(f"order -1 leaves at {np.degrees(np.arcsin(sin_m1)):.1f} deg")
print(f"energy balance error, lossless, azimuth 35 deg: {energy_error:.0e}")
print(f"irregular profiles, max |r(-k)-r(k)^T|: {worst_recip:.0e}")
print(f"irregular profiles, max |r_mirror-r^T|: {worst_mirror:.0e}")
print(f"planar: max of |r(-k)-r(k)| and s-p mixing: {worst_planar:.0e}")
print(f"random pixels, |r0(+)-r0(-)|, real-space solver: {pixel_gap:.0e}")
print(f"first-order formula, relative error, order 0: {kernel_errors[0]:.1e}")
print(f"first-order formula, relative error, order -1: {kernel_errors[1]:.1e}")
print(f"unevenness of weight in x, order 0: {unevenness[0]:.0e}")
print(f"unevenness of weight in x, order -1: {unevenness[1]:.3f}")
for pol, name in enumerate("sp"):
    print(f"{name}: specular R, right/left/upright: {eff_R[ORDERS, pol]:.6f} "
          f"{eff_L[ORDERS, pol]:.6f} {eff_0[ORDERS, pol]:.6f}")
    print(f"{name}: order -1 efficiency, right/left: "
          f"{eff_R[ORDERS - 1, pol]:.6f} {eff_L[ORDERS - 1, pol]:.6f}")
    print(f"{name}: power into wafer, right/left: "
          f"{wafer_R[pol]:.6f} {wafer_L[pol]:.6f}")
    print(f"{name}: R change ratio, lean 2 nm over 1 nm: {even_ratio[pol]:.3f}")
    print(f"{name}: R change for resist index +0.01: {index_shift[pol]:+.6f}")
    print(f"{name}: R with {FOOT:.0f} nm right foot, lean right/left: "
          f"{foot_R[pol]:.6f} {foot_L[pol]:.6f}")
    print(f"{name}: false R(+)-R(-), stage error {STAGE} deg: "
          f"{false_signal[pol]:+.2e}")
print(f"real-space solver, s, right lean: R {fd_spec:.4f}, order -1 {fd_m1:.4f}")
print(f"along lines: r_ps right {along_R[1, 0]:.5f}, left {along_L[1, 0]:.5f}")
print(f"along lines: r_ss {along_R[0, 0]:.5f}, upright |r_ps| {abs(along_0[1, 0]):.0e}")
print(f"along lines: r_ps ratio, lean 2 nm over 1 nm: {linear_ratio.real:.3f}")
print(f"analyzer {ANALYZER:.0f} deg from crossed, right/left: "
      f"{seen_R:.6f} {seen_L:.6f}")
print(f"s-in R(right)-R(left), azimuth 0.5 deg: {az_half:+.2e}")
print(f"same, azimuth 1 deg: {az_one:+.2e}, ratio {az_one / az_half:.3f}")
print(f"same, azimuth {phi_edge:.1f} deg (edge of aperture {APERTURE}): {az_edge:+.2e}")
print(f"target {TARGET:.0f} nm: angular spread {spread:.2f} deg")
print(f"angle between orders 0 and -1: {separation:.1f} deg")
print(f"two end periods as share of target: {2 * PITCH / TARGET:.3f}")
print(f"R change, 16 instead of 8 slabs: {stair:.1e}")
print(f"R change, 27 instead of 17 Fourier orders: {trunc:.1e}")
print(f"gyrotropy 0.1, flat silicon: R_p(+) {abs(gyro_p)**2:.6f}, "
      f"R_p(-) {abs(gyro_m)**2:.6f}")
print(f"Earth field {EARTH_TESLA:.0e} T: gyrotropy about {g_earth:.0e}")
print(f"Earth field: |r_p(+)-r_p(-)| about {earth_gap:.0e}")
print("done: every assertion held")
```

Printed output:

```
photon energy 3.0 eV, wavelength 413.3 nm
pitch 300, width 150, height 240, lean 20 nm
lean angle 4.76 deg, incidence 65 deg
rough index: resist 1.65+0.02j, silicon 5.2+0.3j
order -1 leaves at -28.1 deg
energy balance error, lossless, azimuth 35 deg: 2e-15
irregular profiles, max |r(-k)-r(k)^T|: 2e-14
irregular profiles, max |r_mirror-r^T|: 2e-14
planar: max of |r(-k)-r(k)| and s-p mixing: 2e-14
random pixels, |r0(+)-r0(-)|, real-space solver: 7e-15
first-order formula, relative error, order 0: 8.3e-04
first-order formula, relative error, order -1: 3.4e-04
unevenness of weight in x, order 0: 4e-14
unevenness of weight in x, order -1: 1.129
s: specular R, right/left/upright: 0.494644 0.494644 0.500813
s: order -1 efficiency, right/left: 0.096017 0.094663
s: power into wafer, right/left: 0.314670 0.318750
s: R change ratio, lean 2 nm over 1 nm: 4.000
s: R change for resist index +0.01: +0.002569
s: R with 30 nm right foot, lean right/left: 0.488383 0.485891
s: false R(+)-R(-), stage error 0.05 deg: +2.01e-03
p: specular R, right/left/upright: 0.058825 0.058825 0.059793
p: order -1 efficiency, right/left: 0.067117 0.071109
p: power into wafer, right/left: 0.759873 0.758249
p: R change ratio, lean 2 nm over 1 nm: 3.999
p: R change for resist index +0.01: -0.001987
p: R with 30 nm right foot, lean right/left: 0.049413 0.048074
p: false R(+)-R(-), stage error 0.05 deg: -5.07e-04
real-space solver, s, right lean: R 0.4947, order -1 0.0963
along lines: r_ps right 0.00168-0.00973j, left -0.00168+0.00973j
along lines: r_ss -0.69361-0.27489j, upright |r_ps| 2e-15
along lines: r_ps ratio, lean 2 nm over 1 nm: 2.000
analyzer 10 deg from crossed, right/left: 0.017396 0.016365
s-in R(right)-R(left), azimuth 0.5 deg: +3.64e-07
same, azimuth 1 deg: +1.46e-06, ratio 4.002
same, azimuth 6.3 deg (edge of aperture 0.1): +5.98e-05
target 50000 nm: angular spread 1.12 deg
angle between orders 0 and -1: 93.1 deg
two end periods as share of target: 0.012
R change, 16 instead of 8 slabs: 4.2e-05
R change, 27 instead of 17 Fourier orders: 4.5e-05
gyrotropy 0.1, flat silicon: R_p(+) 0.146468, R_p(-) 0.146577
Earth field 5e-05 T: gyrotropy about 2e-07
Earth field: |r_p(+)-r_p(-)| about 1e-09
done: every assertion held
```
